# Energy descent in stochastic reconfiguration, bounded by the local-energy variance: a numerical check

```python
# RESULT UNDER TEST
# Along stochastic reconfiguration, dp/dtau = -S^-1 c, the energy obeys
#   dE/dtau = -2 c.S^-1.c = -2 R^2 var(E_L),  0 <= R^2 <= 1,
# O_i = d ln|psi|/dp_i, S = cov(O,O), c = cov(O,E_L), E_L = H psi/psi,
# R^2 = share of var(E_L) explained by a linear fit (with intercept) on O_i.
# tau is an inverse energy; t = hbar*tau is the imaginary time.
# System: hydrogen atom, fixed nucleus, psi = exp(-u), x = r/a0,
#   u = p0*x + p1*x/(1+x) + p2*exp(-4x).
import numpy as np
from scipy.linalg import expm
from scipy.constants import hbar, m_e, e, epsilon_0, pi

coulomb = e**2 / (4 * pi * epsilon_0)
a0 = hbar**2 / (m_e * coulomb)
Eh = hbar**2 / (m_e * a0**2)
nodes, wts = np.polynomial.legendre.leggauss(400)
x = 30.0 * (nodes + 1.0)
wx = 30.0 * wts
r = a0 * x


def shapes(y):
    return np.array([y, y / (1 + y), np.exp(-4 * y)])


G = shapes(x)
G1 = np.array([np.ones_like(x), 1 / (1 + x)**2, -4 * np.exp(-4 * x)]) / a0
G2 = np.array([np.zeros_like(x), -2 / (1 + x)**3,
               16 * np.exp(-4 * x)]) / a0**2


def density(p):
    w = wx * x**2 * np.exp(-2 * (p @ G))
    return w / w.sum()


def energy_from_gradient(p):
    """Rayleigh quotient with |grad psi|^2; no local energy is used."""
    du = p @ G1
    return density(p) @ (hbar**2 * du**2 / (2 * m_e) - coulomb / r)


def local_energy(p):
    du, d2u = p @ G1, p @ G2
    return (-hbar**2 / (2 * m_e) * (du**2 - d2u - 2 * du / r)
            - coulomb / r)


def moments(p, n):
    w, O, EL = density(p), -G[:n], local_energy(p)
    dO = O - (O @ w)[:, None]
    E = w @ EL
    dE = EL - E
    return E, (dO * w) @ dO.T, (dO * w) @ dE, w @ dE**2


def r2_by_fit(p, n):
    """Explicit weighted least squares with an intercept."""
    w, EL = density(p), local_energy(p) / Eh
    s = np.sqrt(w)
    A = np.vstack([np.ones_like(x), -G[:n]]).T * s[:, None]
    coef = np.linalg.lstsq(A, EL * s, rcond=None)[0]
    residual = np.sum((EL * s - A @ coef)**2)
    return 1 - residual / (w @ (EL - w @ EL)**2)


def close(a, b, tol):
    a, b = np.asarray(a), np.asarray(b)
    return np.max(np.abs(a - b)) <= tol * np.max(np.abs(b))


def slope_along(p, v):
    """Central difference of the energy along velocity v."""
    d = 1e-4 / Eh
    return (energy_from_gradient(p + d * v)
            - energy_from_gradient(p - d * v)) / (2 * d)


# --- gradient, flow and regression at two wave functions
base = np.array([0.8, 0.0, 0.0])
generic = np.array([0.8, 0.1, -0.05])
results = {}
for name, p in (("base", base), ("generic", generic)):
    last = 0.0
    for n in (1, 2, 3):
        E, S, c, var = moments(p, n)
        assert close(E, energy_from_gradient(p), 1e-10)
        h = 1e-4
        grad = np.array([(energy_from_gradient(p + h * k)
                          - energy_from_gradient(p - h * k)) / (2 * h)
                         for k in np.eye(3)[:n]])
        assert close(2 * c, grad, 1e-6)
        v = -np.linalg.solve(S, c)
        rate = -2 * c @ np.linalg.solve(S, c)
        full_v = np.zeros(3)
        full_v[:n] = v
        assert close(slope_along(p, full_v), rate, 1e-4)
        R2 = r2_by_fit(p, n)
        assert close(-rate / (2 * var), R2, 1e-7)
        assert last < R2 < 1
        last = R2
        results[name, n] = (E, S, c, var, v, rate, R2)

# --- closed forms for the single exponential
for k in (0.5, 0.8, 0.99, 1.3):
    p = np.array([k, 0.0, 0.0])
    E, S, c, var = moments(p, 1)
    assert close(E, Eh * (k**2 / 2 - k), 1e-9)
    assert close(S[0, 0], 3 / (4 * k**2), 1e-9)
    assert close(c[0], Eh * (k - 1) / 2, 1e-8)
    assert close(var, Eh**2 * k**2 * (k - 1)**2, 1e-8)
    assert close(r2_by_fit(p, 1), 1 / 3, 1e-7)

# --- diagonal shift slows the descent
E, S, c, var, v, rate, R2 = results["base", 3]
shift = 0.01
v_shift = -np.linalg.solve(S + shift * np.eye(3), c)
rate_shift = 2 * c @ v_shift
assert close(slope_along(base, v_shift), rate_shift, 1e-4)
assert rate < rate_shift < 0

# --- finite Euler step of the one-parameter flow
E1, S1, c1, var1, v1, rate1, R21 = results["base", 1]
step = 0.5 / Eh
new_p = base + np.array([step * v1[0], 0, 0])
actual = energy_from_gradient(new_p) - E1
predicted = step * rate1
assert close(actual - predicted, Eh * (step * v1[0])**2 / 2, 1e-7)

# --- all amplitudes free: singular S, R^2 = 1, exact imaginary time
rng = np.random.default_rng(7)
H = rng.normal(size=(6, 6))
H = (H + H.T) / 2
psi = rng.uniform(0.5, 1.5, 6)
psi /= np.linalg.norm(psi)
prob, EL = psi**2, (H @ psi) / psi
O = np.diag(1 / psi)
dO = O - (O @ prob)[:, None]
dEL = EL - prob @ EL
Sf, cf, varf = (dO * prob) @ dO.T, (dO * prob) @ dEL, prob @ dEL**2
vf = -np.linalg.pinv(Sf, rcond=1e-10) @ cf
rank = np.linalg.matrix_rank(Sf, tol=1e-10)
assert rank == 5
R2_full = -cf @ vf / varf
assert close(R2_full, 1.0, 1e-9)
assert close(vf, -(H @ psi - (psi @ H @ psi) * psi), 1e-9)


def evolved_energy(tau):
    f = expm(-tau * H) @ psi
    return f @ H @ f / (f @ f)


slope_exact = (evolved_energy(1e-4) - evolved_energy(-1e-4)) / 2e-4
assert close(slope_exact, -2 * varf, 1e-5)

# --- finite samples: R^2 after destroying every relation by permutation


def sample_r2(M, shuffles):
    y = rng.gamma(3.0, 1 / (2 * base[0]), M)
    D = shapes(y).T
    Q = np.linalg.qr(D - D.mean(axis=0))[0]
    el = Eh * (-base[0]**2 / 2 + (base[0] - 1) / y)
    z = el - el.mean()
    z /= np.linalg.norm(z)
    Z = rng.permuted(np.tile(z, (shuffles, 1)), axis=1)
    return np.mean(np.sum((Z @ Q)**2, axis=1))


M_small, shuffles = 40, 20000
R2_null = sample_r2(M_small, shuffles)
# statistical error of this mean is below 0.001
assert abs(R2_null - 3 / (M_small - 1)) < 0.003
R2_tiny = sample_r2(4, 10)
assert abs(R2_tiny - 1) < 1e-8

print(f"Bohr radius a0 = {a0:.6e} m")
print(f"Hartree energy E_h = {Eh:.6e} J")
print(f"kappa = {base[0]:.2f} (dimensionless)")
print("One parameter (kappa):")
print(f"  energy E = {E1:.6e} J = {E1/e:.4f} eV")
print(f"  S = {S1[0,0]:.6f} (dimensionless)")
print(f"  c = {c1[0]:.6e} J")
print(f"  variance of E_L = {var1:.6e} J^2")
print(f"  standard deviation of E_L = {np.sqrt(var1):.6e} J")
print(f"  dkappa/dtau = {v1[0]:.6e} J")
print(f"  dE/dtau = {rate1:.6e} J^2 = {rate1/e**2:.4f} eV^2")
print(f"  bound -2*variance = {-2*var1:.6e} J^2 = {-2*var1/e**2:.4f} eV^2")
print(f"  dE/dt = (dE/dtau)/hbar = {rate1/hbar:.6e} J/s")
print(f"  R^2 from least squares = {R21:.6f}")
for n in (2, 3):
    q = results["base", n]
    print(f"{n} parameters, same psi: R^2 = {q[6]:.6f}, "
          f"dE/dtau = {q[5]:.6e} J^2")
print(f"3 parameters, diagonal shift {shift}: dE/dtau = "
      f"{rate_shift:.6e} J^2")
print(f"  ratio to 2*variance with shift = {-rate_shift/(2*var):.6f}")
g = results["generic", 3]
print("Second psi, p =", generic, "(dimensionless), 3 parameters:")
print(f"  variance = {g[3]:.6e} J^2, dE/dtau = {g[5]:.6e} J^2")
print(f"  R^2 = {g[6]:.6f}")
print(f"Euler step in tau = {step:.6e} J^-1 (one parameter)")
print(f"  new kappa = {new_p[0]:.6f}")
print(f"  predicted energy change = {predicted:.6e} J")
print(f"  actual energy change = {actual:.6e} J")
print(f"Free amplitudes, 6 states: rank of S = {rank}, R^2 = {R2_full:.8f}")
print(f"  exact-flow slope / (-2*variance) = {slope_exact/(-2*varf):.8f}")
print(f"Permuted samples, M = {M_small}, 3 regressors, "
      f"{shuffles} permutations:")
print(f"  mean R^2 = {R2_null:.4f}, p/(M-1) = {3/(M_small-1):.4f}")
print(f"Permuted samples, M = 4, 3 regressors: R^2 = {R2_tiny:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
Bohr radius a0 = 5.291772e-11 m
Hartree energy E_h = 4.359745e-18 J
kappa = 0.80 (dimensionless)
One parameter (kappa):
  energy E = -2.092677e-18 J = -13.0615 eV
  S = 1.171875 (dimensionless)
  c = -4.359745e-19 J
  variance of E_L = 4.865888e-37 J^2
  standard deviation of E_L = 6.975592e-19 J
  dkappa/dtau = 3.720315e-19 J
  dE/dtau = -3.243925e-37 J^2 = -12.6372 eV^2
  bound -2*variance = -9.731776e-37 J^2 = -37.9115 eV^2
  dE/dt = (dE/dtau)/hbar = -3.076059e-03 J/s
  R^2 from least squares = 0.333333
2 parameters, same psi: R^2 = 0.697072, dE/dtau = -6.783745e-37 J^2
3 parameters, same psi: R^2 = 0.866691, dE/dtau = -8.434447e-37 J^2
3 parameters, diagonal shift 0.01: dE/dtau = -5.095114e-37 J^2
  ratio to 2*variance with shift = 0.523554
Second psi, p = [ 0.8   0.1  -0.05] (dimensionless), 3 parameters:
  variance = 2.348048e-37 J^2, dE/dtau = -4.268147e-37 J^2
  R^2 = 0.908871
Euler step in tau = 1.146856e+17 J^-1 (one parameter)
  new kappa = 0.842667
  predicted energy change = -3.720315e-20 J
  actual energy change = -3.323482e-20 J
Free amplitudes, 6 states: rank of S = 5, R^2 = 1.00000000
  exact-flow slope / (-2*variance) = 0.99999997
Permuted samples, M = 40, 3 regressors, 20000 permutations:
  mean R^2 = 0.0767, p/(M-1) = 0.0769
Permuted samples, M = 4, 3 regressors: R^2 = 1.000000
ALL CHECKS PASSED
```
